# Lost orthogonality in Lanczos does not create false converged eigenvalues: a program that tests the result

```python
"""Lanczos without reorthogonalization: a small residual estimate still means
a true eigenvalue nearby, although copies of eigenvalues appear.

Result under test, for a symmetric matrix A and k computed Lanczos steps:
  A V = V T + beta v e^T + F       (F: local rounding errors)
  T R - R T = beta V^T v e^T + H   (R: strict upper part of V^T V)
For T s = theta s, |s| = 1, delta = beta |last entry of s|, some eigenvalue
lies within 1.5*(nu*max(delta, 2 k^2 eta) + phi) + 2 k^3 eta of theta,
where phi >= |F|, eta >= |H| and nu is the largest Lanczos vector length.
A is the Hartree-Fock Fock matrix of NaCl in an orthonormal basis (hartree).
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
scf.hf.MUTE_CHKFILE = True


def lanczos(A, start, steps, reorthogonalize=False):
    """Three-term recurrence in the precision of A; beta[j] couples j-1 and j."""
    V = np.zeros((len(A), steps + 1), dtype=A.dtype)
    alpha = np.zeros(steps, dtype=A.dtype)
    beta = np.zeros(steps + 1, dtype=A.dtype)
    start = start.astype(A.dtype)
    V[:, 0] = start / np.linalg.norm(start)
    for j in range(steps):
        w = A @ V[:, j]
        if j > 0:
            w = w - beta[j] * V[:, j - 1]
        alpha[j] = V[:, j] @ w
        w = w - alpha[j] * V[:, j]
        if reorthogonalize:
            for _ in range(2):
                w = w - V[:, :j + 1] @ (V[:, :j + 1].T @ w)
        beta[j + 1] = np.linalg.norm(w)
        V[:, j + 1] = w / beta[j + 1]
    return V, alpha, beta


def tridiagonal(alpha, beta, k):
    return (np.diag(alpha[:k]) + np.diag(beta[1:k], 1)
            + np.diag(beta[1:k], -1))


def ritz(alpha, beta, k):
    T = tridiagonal(alpha, beta, k).astype(float)
    theta, S = np.linalg.eigh(T)
    return theta, S, float(beta[k]) * np.abs(S[-1])


def overlap_defect(V, T, beta_next, v_next):
    """R and H from their definitions."""
    R = np.triu(V.T @ V, 1)
    H = T @ R - R @ T
    H[:, -1] = H[:, -1] - beta_next * (V.T @ v_next)
    return R, H


def recurrence_defect(A, V, T, beta_next, v_next):
    F = A @ V - V @ T
    F[:, -1] = F[:, -1] - beta_next * v_next
    return F


def copies(theta, level):
    return int(np.sum(np.abs(theta - level) < 1e-6))


# ---------------------------------------------------------------- the matrix
separation = 4.5
mol = gto.M(atom=[["Na", (0, 0, 0)], ["Cl", (0, 0, separation)]],
            unit="Bohr", basis="def2-tzvp", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
overlap_values, overlap_vectors = np.linalg.eigh(mf.get_ovlp())
X = (overlap_vectors / np.sqrt(overlap_values)) @ overlap_vectors.T
A = X @ mf.get_fock() @ X
A = 0.5 * (A + A.T)
n = len(A)
levels = np.linalg.eigvalsh(A)
occupied = mol.nelectron // 2
pairs = [i for i in range(occupied - 1) if levels[i + 1] - levels[i] < 1e-8]
pair = pairs[-1]
pair_level = 0.5 * (levels[pair] + levels[pair + 1])
start = np.random.default_rng(1).standard_normal(n)

print(f"NaCl separation {separation} bohr, matrix size {n}")
print(f"RHF total energy {mf.e_tot:.6f} hartree")
print(f"lowest level  {levels[0]:.6f} hartree = {levels[0]*HARTREE_EV:.3f} eV")
print(f"second level  {levels[1]:.6f} hartree; highest {levels[-1]:.4f} hartree")
print(f"degenerate pair {pair_level:.6f} hartree = {pair_level*HARTREE_EV:.4f} eV")
print(f"pair splitting {levels[pair+1]-levels[pair]:.1e} hartree; "
      f"highest occupied {levels[occupied-1]:.6f} hartree")

# -------------------- single precision run, identities in higher precision
m = 22
A32 = A.astype(np.float32)
V32, a32, b32 = lanczos(A32, start, m)
Vd, Td = V32.astype(float), tridiagonal(a32, b32, m).astype(float)
F32 = recurrence_defect(A32.astype(float), Vd[:, :m], Td, float(b32[m]), Vd[:, m])
R32, H32 = overlap_defect(Vd[:, :m], Td, float(b32[m]), Vd[:, m])
D32 = np.diag(np.sum(Vd[:, :m] ** 2, axis=0))
local = np.triu(Vd[:, :m].T @ F32 - F32.T @ Vd[:, :m] - Td @ D32 + D32 @ Td, 1)
neighbour = b32[1:].astype(float) * np.sum(Vd[:, :m] * Vd[:, 1:], axis=0)
local += np.diag(np.concatenate(([0.0], neighbour[:-1])) - neighbour)
assert np.max(np.abs(local - H32)) < 1e-10
assert np.max(np.abs(H32)) > 1e-8
loss32 = np.max(np.abs(R32))
assert loss32 > 1e-2
print(f"single precision, {m} steps: largest overlap {loss32:.3f}")
print(f"  norm F {np.linalg.norm(F32):.2e}, norm H {np.linalg.norm(H32):.2e} hartree")
print("  step, delta of lowest Ritz value (hartree), |y.v|, product (hartree)")
for k in range(4, 17, 2):
    theta, S, delta = ritz(a32, b32, k)
    yv = abs((Vd[:, :k] @ S[:, 0]) @ Vd[:, k])
    print(f"  {k:3d} {delta[0]:.2e} {yv:.2e} {delta[0]*yv:.2e}")

mp.mp.dps = 50
to_mp = np.vectorize(lambda x: mp.mpf(float(x)), otypes=[object])


def mp_eigen(T):
    if len(T) == 1:
        return T[0].copy(), np.array([[mp.mpf(1)]], dtype=object)
    values, vectors = mp.eigsy(mp.matrix(T.tolist()))
    return (np.array(list(values), dtype=object),
            np.array(vectors.tolist(), dtype=object))


Vm, Tm, bm = to_mp(V32), to_mp(Td), to_mp(b32)
Rm, Hm = overlap_defect(Vm[:, :m], Tm, bm[m], Vm[:, m])
theta_m, Sm = mp_eigen(Tm)
overlap_direct = Sm.T @ (Vm[:, :m].T @ Vm[:, m])
overlap_formula = -np.sum(Sm * (Hm @ Sm), axis=0) / (bm[m] * Sm[-1])
overlap_error = float(max(abs(x) for x in overlap_direct - overlap_formula))
skew_direct = np.sum(Sm * (Rm @ Sm), axis=0)
skew_sum = to_mp(np.zeros(m))
for t in range(1, m):
    earlier, Q = mp_eigen(Tm[:t, :t])
    h = np.sum(Q * (Hm[:t, :t] @ Q), axis=0)
    inner = np.array([sum(h / (earlier - x)) for x in theta_m], dtype=object)
    skew_sum = skew_sum + Sm[t] ** 2 * inner
skew_error = float(max(abs(x) for x in skew_direct - skew_sum))
assert overlap_error < 1e-15 and skew_error < 1e-15
print(f"  identity errors: y.v {overlap_error:.1e}, s^T R s {skew_error:.1e}")
print(f"  largest |s^T R s| {float(max(abs(x) for x in skew_direct)):.3e}")

# ------------------------- double precision run, bounds at every step
steps = 200
V, alpha, beta = lanczos(A, start, steps)
wide = np.longdouble
Vw, Tw = V.astype(wide), tridiagonal(alpha, beta, steps).astype(wide)
F = recurrence_defect(A.astype(wide), Vw[:, :steps], Tw,
                      wide(beta[steps]), Vw[:, steps]).astype(float)
R, H = overlap_defect(Vw[:, :steps], Tw, wide(beta[steps]), Vw[:, steps])
R, H = R.astype(float), H.astype(float)
lengths = np.linalg.norm(V, axis=0)
nu = lengths.max()
assert np.max(np.abs(lengths ** 2 - 1)) < 1 / 18
diagonalization_error = 1e-12   # double-precision eigensolvers, norm about 100

records, old_theta, old_delta = [], np.zeros(0), np.zeros(0)
chain_cases, small_count, worst_distance = 0, 0, 0.0
shortest, longest = np.inf, 0.0
for k in range(1, steps + 1):
    theta, S, delta = ritz(alpha, beta, k)
    distance = np.min(np.abs(theta[:, None] - levels[None, :]), axis=1)
    y_length = np.linalg.norm(V[:, :k] @ S, axis=0)
    phi, eta = np.linalg.norm(F[:, :k]), np.linalg.norm(H[:k, :k])
    posterior = (delta * nu + phi + diagonalization_error) / y_length
    assert np.all(distance <= posterior + diagonalization_error)
    floor = 2 * k ** 2 * eta
    uniform = 1.5 * (nu * np.maximum(delta, floor) + phi) + 2 * k ** 3 * eta
    assert np.all(distance <= uniform + diagonalization_error)
    skew = np.sum(S * (R[:k, :k] @ S), axis=0)
    for i in np.flatnonzero(np.abs(skew) > 0.25):
        near = np.abs(old_theta - theta[i]) <= floor + diagonalization_error
        assert np.any(near & (old_delta <= floor + diagonalization_error))
        chain_cases += 1
    small = delta < 1e-8
    if np.any(small):
        small_count += int(small.sum())
        worst_distance = max(worst_distance, distance[small].max())
        shortest = min(shortest, y_length[small].min())
        longest = max(longest, y_length[small].max())
    old_theta = np.concatenate((old_theta, theta))
    old_delta = np.concatenate((old_delta, delta))
    records.append((theta, delta, distance))
assert chain_cases > 0 and small_count > 0
print(f"double precision, {steps} steps: largest overlap {np.max(np.abs(R)):.3f}")
print(f"  norm F {np.linalg.norm(F):.2e}, norm H {np.linalg.norm(H):.2e} hartree")
print(f"  Ritz values with delta < 1e-8 hartree, all steps: {small_count}")
print(f"  their largest distance to the spectrum {worst_distance:.1e} hartree")
print(f"  their lengths |V s| in the eigensolver's basis {shortest:.3f} to {longest:.3f}")
print(f"  cases with |s^T R s| > 1/4, earlier partner found: {chain_cases}")

# ------------------------------------ a copy in transit between two levels
first = next(k for k in range(2, steps + 1)
             if records[k - 1][0][1] < levels[1] - 1e-6)
print("copy in transit: step, second Ritz value, delta, distance (hartree)")
transit = []
for k in range(first - 1, min(first + 5, steps + 1)):
    theta, delta, distance = records[k - 1]
    transit.append(distance[1])
    print(f"  {k:3d} {theta[1]:.6f} {delta[1]:.2e} {distance[1]:.2e}")
assert max(transit) > 1e-3

# ------------------------------- multiplicities, delay and the control run
Vr, ar, br = lanczos(A, start, n - 1, reorthogonalize=True)
control = [ritz(ar, br, k) for k in range(1, n)]


def first_convergence(history):
    for k, (theta, delta) in enumerate(history, start=1):
        if np.any((np.abs(theta - pair_level) < 1e-6) & (delta < 1e-8)):
            return k
    raise AssertionError("degenerate pair not converged")


k_plain = first_convergence([(r[0], r[1]) for r in records])
k_control = first_convergence([(r[0], r[2]) for r in control])
theta = records[k_plain - 1][0]
core_copies, pair_copies = copies(theta, levels[0]), copies(theta, pair_level)
assert core_copies >= 2 and pair_copies == 1
assert k_plain >= k_control
control_loss = np.max(np.abs(Vr.T @ Vr - np.eye(n)))
assert control_loss < 1e-12
assert copies(control[-1][0], levels[0]) == 1
eta = np.linalg.norm(H[:k_plain, :k_plain])
phi = np.linalg.norm(F[:, :k_plain])
limit = 1.5 * (nu * 2 * k_plain**2 * eta + phi) + 2 * k_plain**3 * eta
print(f"pair first converged (delta < 1e-8 hartree): step {k_plain}")
print(f"  copies then: lowest level {core_copies}, second level "
      f"{copies(theta, levels[1])}, degenerate pair {pair_copies}")
print(f"  uniform error bound for delta -> 0 at that step {limit:.1e} hartree")
print(f"reorthogonalized run: pair converged at step {k_control}")
print(f"  overlap error {control_loss:.1e}; after {n-1} steps copies of lowest "
      f"level {copies(control[-1][0], levels[0])}")
print(f"  and of degenerate pair {copies(control[-1][0], pair_level)}")
print("tests ok")
```

Printed output:

```
NaCl separation 4.5 bohr, matrix size 69
RHF total energy -621.439675 hartree
lowest level  -104.698158 hartree = -2848.982 eV
second level  -40.502296 hartree; highest 25.6008 hartree
degenerate pair -0.350929 hartree = -9.5493 eV
pair splitting 2.1e-15 hartree; highest occupied -0.350929 hartree
single precision, 22 steps: largest overlap 0.828
  norm F 9.55e-06, norm H 2.50e-05 hartree
  step, delta of lowest Ritz value (hartree), |y.v|, product (hartree)
    4 4.37e+00 8.18e-07 3.57e-06
    6 2.49e-02 1.39e-04 3.46e-06
    8 7.86e-05 4.40e-02 3.46e-06
   10 7.64e-06 4.53e-01 3.46e-06
   12 4.92e-03 7.35e-04 3.61e-06
   14 1.53e-04 2.45e-02 3.74e-06
   16 3.21e-06 1.17e+00 3.74e-06
  identity errors: y.v 1.9e-43, s^T R s 5.0e-43
  largest |s^T R s| 8.595e-01
double precision, 200 steps: largest overlap 0.986
  norm F 6.21e-14, norm H 3.10e-13 hartree
  Ritz values with delta < 1e-8 hartree, all steps: 15080
  their largest distance to the spectrum 3.3e-13 hartree
  their lengths |V s| in the eigensolver's basis 0.000 to 1.841
  cases with |s^T R s| > 1/4, earlier partner found: 726
copy in transit: step, second Ritz value, delta, distance (hartree)
   14 -40.502296 8.26e-10 2.13e-14
   15 -48.505525 5.39e+01 8.00e+00
   16 -104.614589 3.00e+00 8.36e-02
   17 -104.698144 3.83e-02 1.42e-05
   18 -104.698158 1.53e-03 2.35e-08
   19 -104.698158 2.88e-05 8.14e-12
pair first converged (delta < 1e-8 hartree): step 74
  copies then: lowest level 7, second level 5, degenerate pair 1
  uniform error bound for delta -> 0 at that step 1.1e-07 hartree
reorthogonalized run: pair converged at step 50
  overlap error 8.9e-16; after 68 steps copies of lowest level 1
  and of degenerate pair 2
tests ok
```
